# Capillary pressure of near-critical liquid CO2 in a 10 nm slit: a program that tests the result

```python
# RESULT UNDER TEST
# Liquid CO2 in a slit of width d has capillary pressure P at the distance
#   Tc - T = (Tc - T20) * (P d / (2 gamma20 cos(theta)))**(1/n)
# below its critical temperature Tc, if gamma = gamma0 (1 - T/Tc)**n.
# gamma20: surface tension at T20 = 20 C; theta: contact angle.
# Wetting films of thickness t change 2 gamma = P d to 2 gamma = P (d - 3 t),
# with A / (6 pi t^3) = P and A the Hamaker constant of the film.
# Working units: nm, MPa, mN/m (1 MPa nm = 1 mN/m), K.
import numpy as np
from scipy.constants import k as k_B, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize

# Inputs; the material values are rough
n = 1.26
T20 = 20.0 + zero_Celsius
Tc = 31.0 + zero_Celsius
gamma20 = 1.2
gap = 10.0
P_target = 0.1
universal = 0.1            # gamma xi^2 / (k_B T), below Tc
hamaker_J = 1e-20
hamaker = hamaker_J * 1e21  # J to (mN/m) nm^2


# --- Slit pressure from minimization of a discretized surface energy ---
# Unit tension and unit width; a spring-like load resists the raised liquid.
def slit_energy(y, dx, cos_theta):
    step = np.diff(y)
    length = np.sqrt(dx**2 + step**2)
    weights = np.full(y.size, dx)
    weights[[0, -1]] = dx / 2
    area = weights @ y
    energy = length.sum() - cos_theta * (y[0] + y[-1]) + area**2 / 2
    sine = step / length
    grad = area * weights
    grad[:-1] -= sine
    grad[1:] += sine
    grad[0] -= cos_theta
    grad[-1] -= cos_theta
    return energy, grad


cos_test = np.cos(np.pi / 3)
x = np.linspace(-0.5, 0.5, 41)
dx = x[1] - x[0]
fit = minimize(slit_energy, np.zeros(x.size), args=(dx, cos_test),
               jac=True, method="BFGS",
               options={"gtol": 1e-8, "maxiter": 3000})
load_pressure = np.trapezoid(fit.x, x) if hasattr(np, "trapezoid") \
    else np.trapz(fit.x, x)
slope = np.diff(fit.x) / dx
sine = slope / np.sqrt(1 + slope**2)
curvature = np.polyfit((x[1:] + x[:-1]) / 2, sine, 1)[0]
assert abs(load_pressure - 2 * cos_test) < 1e-5
assert abs(curvature - 2 * cos_test) < 1e-4

# --- Temperature: closed form against a root search on the full law ---
gamma0 = gamma20 / (1 - T20 / Tc)**n


def pressure(T):
    return 2 * gamma0 * (1 - T / Tc)**n / gap


def distance(tension, tension20=gamma20):
    return (Tc - T20) * (tension / tension20)**(1 / n)


gamma_need = P_target * gap / 2
dT = distance(gamma_need)
T_answer = Tc - dT
T_root = brentq(lambda T: pressure(T) - P_target, T20, Tc - 1e-6,
                xtol=1e-11)
assert abs(T_root - T_answer) < 1e-7
assert np.all(pressure(np.linspace(T_answer + 1e-3, Tc, 500)) < P_target)

dPdT = -n * P_target / dT
dPdT_num = (pressure(T_answer + 1e-3) - pressure(T_answer - 1e-3)) / 2e-3
assert abs(dPdT_num / dPdT - 1) < 1e-5
dT_low = distance(gamma_need, 1.1 * gamma20)
dT_high = distance(gamma_need, 0.9 * gamma20)


# --- Interface thickness ---
def correlation_length(T, tension):
    return np.sqrt(universal * k_B * T / (tension * 1e-3)) * 1e9


width_factor = 4 * np.arctanh(0.8)


# Landau potential in units of xi: m'^2 / 2 = integral of m(1-m^2)/2
def landau_slope(m):
    potential = quad(lambda u: u * (1 - u**2) / 2, m, 1)[0]
    return np.sqrt(2 * potential)


width_num = 2 * quad(lambda m: 1 / landau_slope(m), 0, 0.8)[0]
assert abs(width_num / width_factor - 1) < 1e-7
xi = correlation_length(T_answer, gamma_need)
width = width_factor * xi


# --- Wetting films: closed form against a two-wall meniscus equation ---
# Both treat the film surfaces as sharp and leave out the attraction of the
# two films across the vapour.
def film_thickness(P, A):
    return (A / (6 * np.pi * P))**(1 / 3)


def film_tension(P, A):
    return P * (gap - 3 * film_thickness(P, A)) / 2


def shooting_tension(P, A):
    def disjoin(h):
        return A / (6 * np.pi * h**3)

    def net(h):
        return P - disjoin(h) - disjoin(gap - h)

    t = brentq(net, 0.05, gap / 2, xtol=1e-13)
    stiffness = (net(t + 1e-5) - net(t - 1e-5)) / 2e-5

    def vertical(s, state):
        return state[1] - np.pi / 2
    vertical.terminal = True

    def miss(tension):
        start = 1e-5 * t
        angle = np.sqrt(stiffness / tension) * start
        sol = solve_ivp(
            lambda s, v: [np.sin(v[1]), net(v[0]) / tension],
            (0, 300), [t + start, angle], events=vertical,
            rtol=1e-9, atol=1e-12)
        assert sol.status == 1
        return sol.y[0, -1] - gap / 2

    guess = film_tension(P, A)
    return brentq(miss, 0.93 * guess, 1.07 * guess, xtol=1e-8)


t_film = film_thickness(P_target, hamaker)
gamma_film = film_tension(P_target, hamaker)
gamma_shoot = shooting_tension(P_target, hamaker)
error_film = gamma_shoot / gamma_film - 1
weak = hamaker / 100
error_weak = shooting_tension(P_target, weak) \
    / film_tension(P_target, weak) - 1
# The neglected opposite-wall attraction is of order (t/d)^2 or smaller
assert abs(error_film) < 0.03
assert abs(error_weak) < 3e-4

# At this distance mean-field theory puts bulk liquid at about its spinodal
# for P_target, so a meniscus may not exist there.
dT_film = distance(gamma_film)
P_film = brentq(lambda P: film_tension(P, hamaker) - gamma_need,
                P_target, 10 * P_target)
assert P_film > P_target and dT_film < dT
xi_film = correlation_length(Tc - dT_film, gamma_film)

print("INPUTS (material values rough)")
print(f"exponent n = {n:.2f}")
print(f"critical temperature = {Tc:.2f} K = {Tc-zero_Celsius:.1f} C")
print(f"fit temperature = {T20:.2f} K")
print(f"surface tension at 20 C = {gamma20:.2f} mN/m")
print(f"gap width = {gap:.1f} nm")
print(f"target capillary pressure = {P_target:.2f} MPa")
print(f"universal number gamma xi^2/(kT) = {universal:.1f}")
print(f"Hamaker constant of film = {hamaker_J:.1e} J")
print("SLIT TEST at 60 degrees, unit tension and width")
print(f"pressure from energy minimum = {load_pressure:.5f}")
print(f"curvature from energy minimum = {curvature:.5f}")
print("MACROSCOPIC ANSWER")
print(f"Tc - T20 = {Tc-T20:.2f} K")
print(f"reduced distance at 20 C = {1-T20/Tc:.5f}")
print(f"fitted amplitude gamma0 = {gamma0:.1f} mN/m")
print(f"capillary pressure at 20 C = {pressure(T20):.3f} MPa")
print(f"needed surface tension = {gamma_need:.3f} mN/m")
print(f"tension ratio needed/20 C = {gamma_need/gamma20:.4f}")
print(f"inverse exponent 1/n = {1/n:.4f}")
print(f"distance ratio = {dT/(Tc-T20):.4f}")
print(f"distance below Tc = {dT:.2f} K")
print(f"temperature = {T_answer:.2f} K = {T_answer-zero_Celsius:.2f} C")
print(f"reduced distance at answer = {dT/Tc:.5f}")
print(f"slope dP/dT at answer = {dPdT:.4f} MPa/K")
print(f"distance if gamma20 is 10% higher = {dT_low:.2f} K")
print(f"distance if gamma20 is 10% lower = {dT_high:.2f} K")
print("NEGLECTED EFFECTS (films treated as sharp)")
print(f"correlation length at answer = {xi:.2f} nm")
print(f"10-90 width / correlation length = {width_factor:.3f}")
print(f"10-90 interface width at answer = {width:.1f} nm")
print(f"interface width / gap = {width/gap:.2f}")
print(f"film thickness at target pressure = {t_film:.2f} nm")
print(f"effective gap d - 3t = {gap-3*t_film:.2f} nm")
print(f"pressure at answer with films = {P_film:.3f} MPa")
print(f"needed tension with films = {gamma_film:.3f} mN/m")
print(f"same from two-wall meniscus equation = {gamma_shoot:.3f} mN/m")
print(f"relative difference of the two = {100*error_film:.2f} %")
print(f"same difference, A 100 times smaller = {100*error_weak:.4f} %")
print(f"distance below Tc with films, if a meniscus exists = {dT_film:.2f} K")
print(f"interface width there = {width_factor*xi_film:.1f} nm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (material values rough)
exponent n = 1.26
critical temperature = 304.15 K = 31.0 C
fit temperature = 293.15 K
surface tension at 20 C = 1.20 mN/m
gap width = 10.0 nm
target capillary pressure = 0.10 MPa
universal number gamma xi^2/(kT) = 0.1
Hamaker constant of film = 1.0e-20 J
SLIT TEST at 60 degrees, unit tension and width
pressure from energy minimum = 1.00000
curvature from energy minimum = 1.00000
MACROSCOPIC ANSWER
Tc - T20 = 11.00 K
reduced distance at 20 C = 0.03617
fitted amplitude gamma0 = 78.7 mN/m
capillary pressure at 20 C = 0.240 MPa
needed surface tension = 0.500 mN/m
tension ratio needed/20 C = 0.4167
inverse exponent 1/n = 0.7937
distance ratio = 0.4992
distance below Tc = 5.49 K
temperature = 298.66 K = 25.51 C
reduced distance at answer = 0.01805
slope dP/dT at answer = -0.0229 MPa/K
distance if gamma20 is 10% higher = 5.09 K
distance if gamma20 is 10% lower = 5.97 K
NEGLECTED EFFECTS (films treated as sharp)
correlation length at answer = 0.91 nm
10-90 width / correlation length = 4.394
10-90 interface width at answer = 4.0 nm
interface width / gap = 0.40
film thickness at target pressure = 1.74 nm
effective gap d - 3t = 4.77 nm
pressure at answer with films = 0.176 MPa
needed tension with films = 0.238 mN/m
same from two-wall meniscus equation = 0.242 mN/m
relative difference of the two = 1.63 %
same difference, A 100 times smaller = 0.0065 %
distance below Tc with films, if a meniscus exists = 3.05 K
interface width there = 5.8 nm
all assertions hold
```
